# Separating an interface dipole from trapped charge by flat-band voltages

## Problem

A charge-trap memory stack consists of p-type silicon, 4 nm of SiO₂ (tunnel oxide), 6 nm of Si₃N₄, a blocking layer of Al₂O₃ with thickness $t$, and a metal nitride gate. Five samples differ in $t$ alone. Their flat-band voltages, made up for this exercise with a scatter of a few millivolts, are:

| $t$ (nm) | 6 | 9 | 12 | 15 | 18 |
|---|---|---|---|---|---|
| $V_{FB}$ (V) | 0.284 | 0.425 | 0.583 | 0.735 | 0.876 |

The nitride-blocking interface carries a charge sheet $\sigma$ (signed, per area) and a dipole layer. The dipole raises the electrostatic potential by $\Delta$ on going from the nitride to the blocking layer. In all samples $\sigma$, $\Delta$ and the gate work function are the same, and there is no other charge in the insulators.

Take the relative permittivities as 3.9, 7.5 and 9.0 for SiO₂, Si₃N₄ and Al₂O₃. The gate work function is $\Phi_M=4.60$ eV. Silicon has electron affinity $\chi=4.05$ eV, gap $E_g=1.12$ eV, valence-band density of states $N_v=3\times10^{19}$ cm⁻³ and acceptor density $N_A=10^{17}$ cm⁻³, at 300 K. These are rough typical values.

(a) Find $\sigma$ and $\Delta$ with their statistical limits. (b) Decide which other arrangements of charge would give the same straight line, and how far they would move the answer.

## First estimate by scaling

The voltage that the stack would need without sheet or dipole is the work-function difference $\phi_{ms}=(\Phi_M-\Phi_S)/e$, so this comes first. For non-degenerate silicon with fully ionized acceptors, the hole density is $N_A=N_v\,e^{-(E_F-E_v)/kT}$, hence $E_F-E_v=kT\ln(N_v/N_A)$. The Fermi level lies $\chi+E_g-(E_F-E_v)$ below the vacuum level:

$$\Phi_S=\chi+E_g-kT\ln\frac{N_v}{N_A}=4.05+1.12-0.02585\ln 300=5.0225\ \text{eV}.$$

Thus $\phi_{ms}=4.60-5.0225=-0.4225$ V. Define the shift $S(t)=V_{FB}(t)-\phi_{ms}$.

A sheet of charge makes a field of order $\sigma/\varepsilon_b$ in the blocking layer, where $\varepsilon_b$ is its permittivity. The resulting voltage scales as $\sigma t/\varepsilon_b$. A negative sheet must be balanced by a more positive gate, so the shift is positive for $\sigma<0$. In convenient units $\varepsilon_b=7.969$ µC/cm² per V/nm. If charge caused the whole shift at 12 nm, $S=0.583+0.4225=1.0055$ V, then

$$\sigma\approx-\frac{7.969\times1.0055}{12}=-0.668\ \text{µC/cm}^2 .$$

The other samples contradict this. A shift proportional to $t$ would triple between 6 and 18 nm, but it goes from 0.7065 V to 1.2985 V, a factor of 1.84. Part of the shift does not scale with $t$.

Scaling can also remove the charge part. Doubling $t$ doubles it and leaves the constant part $\Delta$ alone, so $2S(t)-S(2t)=\Delta$. With 6 and 12 nm,

$$\Delta\approx 2(0.7065)-1.0055=0.408\ \text{V},\qquad
\sigma\approx-7.969\,\frac{1.0055-0.7065}{6}=-0.397\ \text{µC/cm}^2 .$$

This estimate uses two of the five samples and assumes that the remainder is strictly constant. Both points need a proper treatment.

## Exact solution of the model

**Gate voltage and potential.** Let $x$ run from the silicon surface to the gate, and let $\phi$ be the electrostatic potential. The local vacuum level of an electron is $-e\phi$, so the two Fermi levels are $E_{F,S}=-e\phi(0)-\Phi_S$ when the silicon bands are flat, and $E_{F,M}=-e\phi(\text{gate})-\Phi_M$. A positive gate voltage lowers the gate's Fermi level: $eV_G=E_{F,S}-E_{F,M}$. Inserting both levels and dividing by $e$ gives

$$V_{FB}=\phi_{ms}+\phi(\text{gate})-\phi(0).$$

**The sheet.** At flat band the field in the silicon vanishes. With no charge at its surface, in the oxide or in the nitride, Gauss's law keeps the displacement at zero up to the sheet. Beyond the sheet the displacement is $\sigma$ and the field is $\sigma/\varepsilon_b$. Since $d\phi/dx$ is minus the field, the potential changes by $-\sigma t/\varepsilon_b$ across the blocking layer.

**The dipole.** Represent it by a sheet $-m$ on the nitride side and a sheet $+m$ on the blocking side, a distance $d$ apart in a medium of permittivity $\varepsilon$. Their total charge is zero, so they add no displacement outside the pair. Between them they add the displacement $-m$, hence the field $-m/\varepsilon$ and the potential step $\Delta=+md/\varepsilon$. This step does not contain $t$. Taking $d$ to zero at fixed $md$ makes the layer thin. Adding the contributions,

$$\boxed{V_{FB}(t)=\phi_{ms}+\Delta-\frac{\sigma t}{\varepsilon_b}}$$

With slope $b$ and intercept $a$ of the line,

$$\sigma=-\varepsilon_b\,b,\qquad \Delta=a-\phi_{ms}.$$

The intercept by itself is not the dipole. Here it is almost zero because $\Delta$ and $\phi_{ms}$ nearly cancel.

**The line.** Minimize $\sum_i(V_i-a-bt_i)^2$. Setting the derivative with respect to $a$ to zero gives $a=\bar V-b\bar t$, where bars denote means. Inserting this and setting the derivative with respect to $b$ to zero gives

$$b=\frac{S_{tV}}{S_{tt}},\qquad S_{tV}=\sum_i(t_i-\bar t)(V_i-\bar V),\qquad S_{tt}=\sum_i(t_i-\bar t)^2 .$$

The data have $\bar t=12$ nm, $\bar V=0.5806$ V, $S_{tt}=36+9+0+9+36=90$ nm² and $S_{tV}=4.482$ nm V. Therefore

$$b=\frac{4.482}{90}=0.0498\ \text{V/nm},\qquad a=0.5806-12(0.0498)=-0.0170\ \text{V},$$

$$\sigma=-7.969\times0.0498=-0.397\ \text{µC/cm}^2,\qquad \Delta=-0.0170+0.4225=0.4055\ \text{V}.$$

The sheet corresponds to $2.48\times10^{12}$ electrons per cm².

**Statistical limits.** Let the voltages scatter independently with standard deviation $s$, while the thicknesses are exact. Because $\sum_i(t_i-\bar t)=0$, the estimates are weighted sums of the voltages:

$$b=\sum_i\frac{t_i-\bar t}{S_{tt}}V_i,\qquad
a=\sum_i\left[\frac1n-\frac{\bar t\,(t_i-\bar t)}{S_{tt}}\right]V_i .$$

The variance of each is $s^2$ times the sum of the squared weights. In the second sum the cross term vanishes for the same reason, so the standard errors are

$$s_b=\frac{s}{\sqrt{S_{tt}}},\qquad s_a=s\sqrt{\frac1n+\frac{\bar t^{\,2}}{S_{tt}}}.$$

The residuals are 2.2, −6.2, 2.4, 5.0 and −3.4 mV. Two fitted parameters leave three degrees of freedom, so $s$ is the root of the sum of squares divided by 3, which is 5.34 mV. Then $s_b=0.563$ mV/nm and $s_a=5.34\sqrt{0.2+1.6}=7.2$ mV. For normal scatter, Student's factor 3.182 turns these into 95 % limits:

$$\sigma=-0.397\pm0.014\ \text{µC/cm}^2,\qquad \Delta=0.406\pm0.023\ \text{V}.$$

These limits cover scatter alone. As a test of the electrostatics, Poisson's equation was solved numerically for the layered stack with the extracted $\sigma$ and $\Delta$. It reproduces the five voltages to within 6.2 mV, the size of the largest residual.

**Size of the dipole.** The equivalent moment per area in vacuum is $\varepsilon_0\Delta$, or 0.0224 $e\,$nm per nm². For an assumed charge separation of 0.1 nm this means 0.224 elementary charges per nm², or $2.2\times10^{13}$ cm⁻². That is about nine times the number density of the sheet. The sheet nevertheless produces a comparable voltage. At $t=12$ nm its field acts over a distance 120 times as long, but the Al₂O₃ makes that field 9 times weaker than in the vacuum assumed for the dipole. The ratio of the two voltages is therefore about $120/(9\times9)\approx1.5$.

## Comparison of estimate and solution

The doubling estimate gave $\Delta=0.408$ V, and the fit gives 0.406 V. The difference follows from the residuals at 6 and 12 nm: $2(2.2)-2.4=2.0$ mV. Such close agreement is partly luck. The standard error of $2S(t)-S(2t)$ is $\sqrt{2^2+1^2}\,s=11.9$ mV, against 7.2 mV for the five-point line.

The one-sample estimate was too large in magnitude by a factor of 1.68. Dividing the model's shift by its charge part shows why:

$$\frac{\sigma_{\text{one sample}}}{\sigma}=\frac{\Delta-\sigma t/\varepsilon_b}{-\sigma t/\varepsilon_b}=1+\frac{t^*}{t},\qquad t^*=-\frac{\varepsilon_b\Delta}{\sigma}=\frac{0.4055}{0.0498}=8.1\ \text{nm}.$$

At 12 nm this gives 1.68. At $t=t^*$ the dipole and the sheet contribute equally. The simple estimate becomes good when $t\gg t^*$, which none of the five samples satisfies. If $\sigma$ and $\Delta$ had the same sign, $t^*$ would be negative and the two shifts would cancel at $t=|t^*|$. A single sample of that thickness would seem to hold neither charge nor dipole.

## What else gives the same line

**Charge below the interface.** By Gauss's law, a sheet $Q$ at position $x_k$ produces the displacement $Q$ everywhere between $x_k$ and the gate. Its contribution to $V_{FB}$ is therefore $-Q$ times the sum of thickness over permittivity for the layers it has to cross. If the trapped sheet lies at depth $z$ inside the nitride (permittivity $\varepsilon_n=6.641$ in the same units), the contribution is

$$-\sigma\left(\frac{z}{\varepsilon_n}+\frac{t}{\varepsilon_b}\right).$$

The slope is unchanged, but the intercept gains $-\sigma z/\varepsilon_n$, which is $+60$ mV for $z=1$ nm. The analysis would book this as dipole. For charge spread through the nitride, $z$ becomes the mean depth, since the contributions add linearly. Uniform filling has a mean depth of 3 nm and a false dipole of about 0.18 V, so the true $\Delta$ would be about 0.23 V. The slope thus measures the total charge below the blocking layer, and the intercept mixes the dipole with the depth of that charge.

Fixed charge $Q$ at the silicon surface changes both quantities. For $+10^{11}$ elementary charges per cm², the apparent $\sigma$ rises by 0.016 µC/cm² and the apparent $\Delta$ falls by 33 mV.

**Position of the dipole.** A dipole layer with a given potential step adds the same constant wherever it lies between silicon and gate. In the numerical solution, moving it to the gate side of the Al₂O₃ left the flat-band voltages unchanged at all five thicknesses. A charge sheet $Q$ at a fixed distance $g$ from the gate, inside the Al₂O₃, also adds a constant, $-Qg/\varepsilon_b$. If the trapped sheet lies at the interface, is equal in all samples and is the only net charge between silicon and gate, and if the Al₂O₃ thicknesses are correct, the line yields the sum of all steps not already included in $\phi_{ms}$. Assigning this sum to the nitride-blocking interface needs other evidence. An error of 0.1 eV in the gate work function shifts $\Delta$ by 0.1 V, more than four times the statistical limit.

**Charge inside the blocking layer.** A uniform density $\rho$ gives the displacement $\rho u$ at distance $u$ from the nitride, and the contribution

$$-\int_0^t\frac{\rho u}{\varepsilon_b}\,du=-\frac{\rho t^2}{2\varepsilon_b}.$$

This bends the line, so curvature should reveal it. A straight fit absorbs part of it, however. Write $t=\bar t+u$, now with $u$ measured from the mean, so that $t^2=\bar t^{\,2}+2\bar tu+u^2$. For symmetric spacing $\sum u^3=0$, and the fitted slope of $t^2$ is $2\bar t$. Its fitted intercept is the mean of $t^2$ minus $2\bar t^{\,2}$, which equals $S_{tt}/n-\bar t^{\,2}=18-144=-126$ nm². The false dipole is therefore $+126\,\text{nm}^2\times\rho/(2\varepsilon_b)$, or 13 mV for $10^{17}$ elementary charges per cm³. The fitted slope changes by $-\rho\bar t/\varepsilon_b$, so the apparent $\sigma$ rises by $\rho\bar t$, or 0.019 µC/cm² for the same density.

A quadratic fit to the data gives $\rho/e=(0.5\pm8)\times10^{17}$ cm⁻³ at 95 %. The result is compatible with zero, but this width can hide an intercept error of 104 mV and an error of 0.16 µC/cm² in $\sigma$, which is 40 % of its value. Five points that look straight do not establish the dipole to 23 mV unless bulk charge is excluded by other means.

**Unequal charge.** Suppose the sheet is $\sigma+c/t$ instead of constant. Its contribution is $-\sigma t/\varepsilon_b-c/\varepsilon_b$, a perfectly straight line with a false dipole $-c/\varepsilon_b$. A $1/t$ part of 5 % at 12 nm already gives 30 mV.

Programming all samples at one gate voltage $V_P$ can create this dependence. Assume that injection stops at the same displacement $D$ in the tunnel oxide for every $t$, with the same silicon surface potential $\psi_s$ measured from the bulk. Let $R=t_{ox}/\varepsilon_{ox}+t_n/\varepsilon_n$ for the oxide and nitride. At the end of programming,

$$V_P=\phi_{ms}+\psi_s+\Delta-DR-\frac{(D+\sigma)t}{\varepsilon_b}.$$

Solve for the charge term, $-\sigma t/\varepsilon_b=V_P-\phi_{ms}-\psi_s-\Delta+DR+Dt/\varepsilon_b$, and insert it in the flat-band formula:

$$V_{FB}=V_P-\psi_s+D\left(R+\frac{t}{\varepsilon_b}\right).$$

The dipole has cancelled. Under these assumptions the line is straight and its intercept contains no information about $\Delta$. Electrons injected from the silicon need a field that points towards the silicon, so $D<0$ and this line falls with $t$. The rising data therefore exclude this limiting case for electron injection, though not a smaller $1/t$ part of the charge. A stop at a common $D>0$ would give a rising line, but the observed slope would then correspond to only 1.15 MV/cm in the tunnel oxide, too low for injection. The samples must hold equal charge, which has to be ensured separately.

**Thickness and permittivity.** If every Al₂O₃ layer is thicker than its nominal value by 0.5 nm, the intercept gains $-\sigma(0.5\ \text{nm})/\varepsilon_b=25$ mV. An error of 10 % in $\varepsilon_b$ changes $\sigma$ by 10 % and leaves $\Delta$ alone, because the intercept does not use $\varepsilon_b$. If every Al₂O₃ layer is instead 10 % thicker than its nominal value, the apparent $\sigma$ is 10 % too large in magnitude and $\Delta$ is again unchanged.

## Relation to real cells

The layer thicknesses and permittivities are of the kind used in planar cells with an Al₂O₃ blocking layer and a metal gate. The sheet is small for a programmed cell: a shift of 5 V at $t=15$ nm would need $7.969\times5/15=2.7$ µC/cm², about seven times the value here. The assumption that real nitride breaks most directly is that of a sheet at its upper face, since traps exist throughout the film. Uniform filling would move $\Delta$ by 0.18 V, as found above.

The following effects are smaller or concern the measurement. Take 358 K, with the electron affinity and the gate work function held fixed. An assumed gap narrowing of 0.27 meV/K lowers $\Phi_S$ by 15.7 meV, and the growth of $kT\ln(N_v/N_A)$ with $N_v\propto T^{3/2}$ lowers it by 36.7 meV. The estimated $\phi_{ms}$ is therefore 52 mV higher than at 300 K. Using the room-temperature value for hot data would overstate $\Delta$ by that amount. At 300 K the correction to $\Phi_S$ for degeneracy of the holes is only 0.03 meV. Incomplete ionization of boron acceptors (level at 45 meV, degeneracy 4) lowers $\Phi_S$ by about 2 meV, which is still small against the statistical limit.

At flat band the field in the Al₂O₃ is 0.5 MV/cm in magnitude, well below a breakdown field of several MV/cm. For direct tunnelling from the sheet to the gate, take a rough barrier of 3 eV, a mass of 0.2 electron masses and $10^{13}$ attempts per second. The tunnelling exponent through the thinnest layer is then about 46, and the escape time is of the order of $e^{46}/(10^{13}\ \text{s}^{-1})\approx10^7$ s. With these values the path does not disturb a short measurement, but the result is very sensitive to them. The barrier for an electron trapped in nitride may be well below 3 eV, and a positive $\Delta$ lowers it further. At the same mass the escape time is about $10^4$ s for 2.2 eV, 200 s for 1.8 eV and 7 s for 1.5 eV; a mass of 0.35 raises the last value to about $2\times10^5$ s. Leakage through defects is not included.

For these data, $\sigma\approx-0.40$ µC/cm² does not depend on the charge depth or the gate work function, but it does depend on the permittivity and the thickness scale of the Al₂O₃, on equal charge in all samples, and on the absence of bulk charge in the Al₂O₃ and of fixed charge at the silicon surface. The value $\Delta\approx0.4$ V is conditional on the charge depth, the gate work function, the absence of bulk charge, equal charge in all samples, the absence of fixed charge at the silicon surface or near the gate, the absence of potential steps at other interfaces beyond those in $\phi_{ms}$, and correct Al₂O₃ thicknesses. Taken one at a time, uniform filling, a work-function error of 0.1 eV and bulk charge at the 95 % width shift it by 0.18, 0.10 and 0.10 V. The first two are examples and not bounds: charge at the oxide-nitride face would shift it by 0.36 V. These shifts do not simply add. Positive bulk charge at the limit found above means that the nitride charge must be about $-0.55$ instead of $-0.40$ µC/cm² to give the same slope, and uniform filling then shifts $\Delta$ by 0.25 V. Acting in the same direction, the three give 0.45 V and can account for the whole apparent dipole. The numerical output below lists the separate shifts for the work function and the bulk charge, and the depth shift per nanometre.

## Computed results

```
layers SiO2, Si3N4: 4.0, 6.0 nm
relative permittivity SiO2, Si3N4, Al2O3: 3.9, 7.5, 9.0
eps_b = 7.9688 uC/cm2 per V/nm; eps_n = 6.6406
Al2O3 thickness (nm): 6 9 12 15 18
given V_FB (V): 0.284 0.425 0.583 0.735 0.876
gate work function 4.60 eV, affinity 4.05 eV, gap 1.12 eV
N_v = 3.0e+19, N_A = 1.0e+17 cm^-3, T = 300 K
kT = 0.02585 eV; silicon work function = 5.0225 eV
phi_ms = -0.4225 V
mean t = 12.0 nm, S_tt = 90.0 nm2, mean V = 0.5806 V
S_tV = 4.4820 nm V
slope = 0.04980 V/nm; intercept = -0.0170 V
residuals (mV): 2.2 -6.2 2.4 5.0 -3.4
scatter s = 5.34 mV; Student factor (3 dof) = 3.182
standard error: slope 0.563 mV/nm, intercept 7.17 mV
random trials: coverage of 95 % limits = 0.951
sigma = -0.3968 +- 0.0143 uC/cm2 (95 %)
sigma/e = -2.477e+12 cm^-2
Delta = 0.4055 +- 0.0228 V (95 %, scatter only)
eps0*Delta/e = 0.0224 per nm (e nm per nm2)
sigma if the 12 nm shift is all charge = -0.6677 uC/cm2, ratio 1.683
largest misfit of Poisson solution to data = 6.2 mV
False dipole (apparent minus true Delta), mV:
  sheet 1.0 nm deep in nitride: 59.8
  +1e11 e/cm2 at silicon surface: -33.0
    and apparent sigma changes by 0.0160 uC/cm2
  +1e+17 e/cm3 in Al2O3: 12.7
    and apparent sigma changes by 0.0192 uC/cm2
  Al2O3 thicker than nominal by 0.5 nm: 24.9
  sheet with 1/t part, 5 % at 12 nm: 29.9
  phi_ms change from 300 to 358 K: 52.3
  degeneracy of silicon: 0.030
  gate work function wrong by 0.1 eV: 100 by definition of phi_ms
10 % error of eps_b changes sigma by 0.0397 uC/cm2, Delta by 0
bulk charge from curvature = 4.74e+16 +- 8.19e+17 e/cm3 (95 %)
intercept error that this 95 % width can hide = 104 mV
field in Al2O3 at flat band = -0.498 MV/cm
tunnel barrier 3.0 eV, mass 0.2 m_e, attempts 1e+13 /s (rough)
WKB exponent through 6 nm = 46.4; escape time = 1.4e+07 s
```
